Potential of a centred linear grade replacing an abrupt polarisation step

The result

Two semiconductor layers meet at the plane z = 0, where z is the growth axis and nothing varies sideways. The built-in polarisation P, spontaneous plus piezoelectric, is P₁ below the plane and P₂ above it. The permittivity ε is the same everywhere. Let the abrupt step be replaced by a linear change of P over a width w centred on z = 0, and define

σ = P₁ − P₂.

Then the built-in polarisation puts a bound charge σ per unit area at the junction in both cases. Bound charge here means this part alone, because the charge induced by the field is accounted for by ε. If the mobile charge and the dopants stay where they were, and the potentials at the two ends of the structure are the same, the potential φ is unchanged for |z| ≥ w/2. Inside the grade it changes by

φ_graded − φ_abrupt = −(σ/(2εw)) (w/2 − |z|)²,

which at the centre equals −σw/(8ε).

Two of these conditions need particular care. The grade must be centred on the old step, and the free charge must not respond. Mobile electrons lying in the graded region do respond, and the outer potential then changes.

First derivation: integrating the difference of two polarisations

The ordinary dielectric response is contained in ε, so P here is only the part present without a field. With D the displacement, E the field along +z and ρ the density of all charge that does not come from polarisation,

D = εE + P,  dD/dz = ρ,  E = −dφ/dz.

Inserting the first and third relations into the second gives −ε φ″ + P′ = ρ, where a prime means d/dz. Hence

ε φ″ = −ρ + P′.

This is Poisson's equation in a medium of permittivity ε with source density ρ − P′, so the bound density due to the built-in polarisation is −P′. Its integral across the junction is

∫ (−P′) dz = P₁ − P₂ = σ,

whatever the shape of the profile. The total is preserved because the end values of P are. For the linear grade P′ is constant, and the bound density is σ/w.

Write the two profiles with the fraction f of the change completed at z:

P = P₁ − σf.

For the abrupt step f is 0 below z = 0 and 1 above it. For the grade f = z/w + 1/2 when |z| < w/2. Now subtract the Poisson equations of the two structures. Let u = φ_graded − φ_abrupt and δP = P_graded − P_abrupt. Since ρ is the same in both, it cancels:

ε u″ = (δP)′.

One integration gives, with a constant C,

ε u′ = δP + C.

Let the structure end at plates at z = −L₁ and z = L₂, with L = L₁ + L₂, and let the grade lie between them. Each plate has the same potential in both structures, so u vanishes at both. Integrating from the lower plate,

u(z) = (1/ε) ∫ δP dz′ + C (z + L₁)/ε,

where the integral runs from −L₁ to z. Define

s = (1/ε) ∫ δP dz,

taken over the whole structure. The condition u(L₂) = 0 reads s + CL/ε = 0, so C = −εs/L. Below the grade the integral of δP is still zero, and above it the integral has its full value εs. Outside the grade, therefore,

u = −s (z + L₁)/L  below,
u = s − s (z + L₁)/L = s (L₂ − z)/L  above.

The outer potential is unchanged if s = 0, and only then. This holds for any grade. For the linear one,

δP = −σ(z/w + 1/2)  for −w/2 < z < 0,
δP = −σ(z/w + 1/2) + σ = σ(1/2 − z/w)  for 0 < z < w/2.

Replacing z by −z in the second line and changing the sign gives the first, so δP is odd. The two halves have areas −σw/8 and +σw/8. Hence s = 0 and C = 0, and u = 0 outside the grade.

Inside, integrate from the nearer edge, where u = 0. For z < 0,

u(z) = −(σ/ε) ∫ (z′/w + 1/2) dz′ = −(σ/(2εw)) (z + w/2)²,

with the integral from −w/2 to z. For z > 0, integrating from z up to w/2,

u(z) = −(σ/ε) ∫ (1/2 − z′/w) dz′ = −(σ/(2εw)) (w/2 − z)².

Both lines are the stated parabola in |z|. For positive σ the potential in the grade is lowered. Any other grade with odd δP also has s = 0; linearity fixes only the inner shape.

The field follows at once. If there is no free charge in the grade, D is constant there and E = (D − P)/ε is linear in z. It runs from its lower outer value to its upper one and equals their mean at the centre. The grade removes the jump of the field but does not reduce the larger of the two outer fields.

The plates may be replaced by another boundary condition. If the potential and the field are held fixed at the lower end, then u and u′ vanish there, so C = 0. The outer difference is zero below the grade and s above it. For the centred linear grade it again vanishes on both sides.

Second derivation: moving charged sheets in pairs

A uniform sheet with charge q per unit area at z = a, in a medium of uniform permittivity, produces a field q/(2ε) pointing away from it on either side. Its potential, up to a constant, is

φ_sheet = −q |z − a|/(2ε).

The field does not depend on distance. The argument rests on this property.

Cut the graded charge into thin sheets and take them in pairs, one at +a and one at −a, with 0 < a < w/2. Each sheet carries (σ/w) da. The pair gives

dφ = −(σ da/(2εw)) (|z − a| + |z + a|).

For |z| ≥ a the two distances add to 2|z|. For |z| < a they add to 2a. If both sheets are now moved to z = 0, the sum of distances becomes 2|z| at every z. A point outside the pair therefore sees no change. Moving every pair to the centre collects the charge

2 ∫ (σ/w) da = 2 (σ/w)(w/2) = σ,

with a running from 0 to w/2. This is the abrupt sheet. Since every point with |z| ≥ w/2 lies outside all the pairs, its potential is the same for the grade and for the sheet.

At a point inside the grade only the pairs with a > |z| matter. Each contributes an excess distance 2a − 2|z| in the graded structure, so

u(z) = −(σ/(2εw)) ∫ (2a − 2|z|) da = −(σ/(2εw)) (w/2 − |z|)²,

with a running from |z| to w/2. The result of the first derivation is recovered.

The charges on the plates remain to be considered. They lie at the ends, so between the plates they can add only a function A + Bz to the difference. The sheet part of u already vanishes at both plates, because both lie outside the grade. Equal plate potentials then require A + Bz = 0 at two different points, and A = B = 0. The field next to each plate is then the same in both structures, and by Gauss's law so is the charge on each plate.

The sheets also give s a physical meaning. Let δρ be the difference of the two bound densities, with total zero and dipole moment per area p = ∫ z δρ dz. Above all this charge |z − a| = z − a, and its potential is +p/(2ε). Below it |z − a| = a − z, and the potential is −p/(2ε). The step is p/ε. Since δρ = −(δP)′, integration by parts gives

p = −∫ z (δP)′ dz = ∫ δP dz = εs,

the boundary term being zero because δP vanishes outside the grade. The outer potential therefore depends on the total charge and on its mean position. The spread about that position, which is what the grade changes, has no effect there.

What each derivation assumes

Both derivations assume layers uniform in the plane, the same ε everywhere, the same fixed charge ρ and the same conditions at the ends. They use these assumptions differently.

The first starts from P and needs its profile. It yields the conservation of bound charge and the condition s = 0 together. The uniform ε enters when one constant is taken outside the derivatives. If ε varies, one can still write E = (D − P)/ε(z) and integrate, so this route extends to layers of different permittivity.

The second starts from a charge density and does not ask where it comes from. It would apply equally to a sheet of fixed dopants spread symmetrically about its plane. It must be told that the total is σ, which the first route proves. It also relies more heavily on uniform ε, because the field of a sheet between unlike dielectrics induces further charge where they meet, and the potential of the original sheet alone is then not enough.

A depleted nitride barrier

Take rough, round values in the regime of a metal-polar AlGaN barrier on GaN: σ = 2.00 μC/cm², or 1.25 × 10¹³ elementary charges per cm², relative permittivity 10, w = 6 nm, L₁ = 100 nm and L₂ = 25 nm. The upper plate is held at −7.00 V relative to the lower one, which empties the structure of electrons. The two profiles are compared at this same voltage.

The field jumps by σ/ε = 2.259 MV/cm, or 0.2259 V/nm. With E₁ the lower field, the upper field is E₁ + σ/ε, and the voltage condition is

7.00 V = E₁L₁ + (E₁ + σ/ε)L₂ = E₁ (125 nm) + 5.65 V.

This gives E₁ = 1.35 V/125 nm = 0.108 MV/cm and an upper field of 2.37 MV/cm. At the centre of the grade the field is their mean, 1.24 MV/cm.

The potential at z = −3 nm is −1.050 V for both profiles, and at z = +3 nm it is −1.792 V for both. At the centre it is −1.082 V for the step and −1.252 V for the grade. The difference agrees with

σw/(8ε) = (0.2259 V/nm)(6 nm)/8 = 0.169 V.

Halfway to either edge the parabola has fallen to one quarter of this, 0.042 V. The numerical output, obtained by solving Poisson's equation for each profile, shows these values and an outer difference below 10⁻⁶ V.

The inner change is electrostatic. The conduction-band edge also contains the band offset, which is graded too, so its shape inside the grade is not given by −eφ alone. Outside the grade the offset has its old value, and the band edge is unchanged there.

A second case uses the other boundary condition. Suppose the lower layer has zero field and zero potential. The upper plate is then at −σL₂/ε = −5.65 V for the step and for the centred grade alike. This voltage is independent of w as long as w/2 < L₂. The inner change σw/(8ε), by contrast, grows in proportion to w and vanishes as w → 0. If the grade would extend past the plate, part of the charge σ is missing from the structure and the result no longer applies.

Where the equality fails

Displaced centre. If the grade is centred at z = d instead of 0, it is equivalent outside to an abrupt step at d. Relative to a step at 0, that leaves δP = P₁ − P₂ = σ over the length d, so

s = σd/ε.

For d = 0.5 nm this is 113 mV. With the plate potentials fixed, the change at z = −3 nm is −s(97/125) = −88 mV. With potential and field fixed below instead, the whole 113 mV appears above the grade.

Bowed polarisation. A linear change of composition need not give a linear change of P. Let P = P₁ − σ[f − b f(1 − f)], with f still linear in z. The additional polarisation σb f(1 − f) is even about the centre, and the integral of f(1 − f) over the grade is w(1/2 − 1/3) = w/6. Hence

s = bσw/(6ε).

For an assumed b = 0.10 this gives 23 mV, and −18 mV at z = −3 nm with fixed plates. The commonly used quadratic fits of spontaneous and piezoelectric polarisation in AlGaN on GaN suggest b nearer 0.2 at this σ, which would make the step about 40 mV.

Unequal permittivity. Let the permittivity follow the composition as ε[1 + κ(1/2 − f)], with κ small. Measure P from P₁, so that −P = σf. To first order in κ,

E = (1/ε)(D + σf)[1 + κ(f − 1/2)].

Compare the integrals of E over the grade at equal D. The mean of f is 1/2 for both profiles, so terms linear in f agree. The mean of f² is 1/3 for the grade and 1/2 for the step. The integrals differ by κσw(1/3 − 1/2)/ε = −κσw/(6ε), and since the potential is minus the integral of the field,

s ≈ κσw/(6ε).

For κ = 0.04 this is 9 mV. The full numerical solution with fixed plates gives −7 mV at z = −3 nm.

Mobile charge. If ρ depends on φ, the difference equation becomes

ε u″ = (δP)′ − δρ_free,

where δρ_free is the change of the free charge. If the mobile charge lies wholly outside the grade and its density depends only on the local potential, then u = 0 outside gives δρ_free = 0, and the old solution remains consistent. Electrons inside the grade meet a changed potential and a changed band offset, and they rearrange.

The size of this effect was calculated with the upper plate at 0 V, where an electron gas forms at the junction. The model is a Thomas–Fermi gas at zero temperature with effective mass 0.20 of the free electron mass and a band offset of 0.35 eV. The band edge lies 1.00 eV above the Fermi level at the lower plate and 1.35 eV above it at the upper one. Grading lowers the electron sheet density from 9.00 × 10¹² to 8.72 × 10¹² cm⁻², a fall of 3% relative to the abrupt case. The potential rises by about 50 mV at z = −3 nm and by about 110 mV at z = +3 nm. When the electrons of the abrupt case are frozen in place and only the polarisation is graded, the outer change falls below 10⁻⁶ V. The response of the electrons is thus the cause of the shift. They respond to both graded quantities: grading only the polarisation gives about 23 mV at z = −3 nm and 66 mV at z = +3 nm, and grading only the band offset gives about 31 and 35 mV. The largest filling is 0.30 eV for the step but only 0.13 eV for the grade, against a thermal energy of 0.026 eV at 300 K. With Fermi–Dirac occupation at 300 K the two shifts become about 57 and 101 mV. Quantum confinement is also left out; a Schrödinger–Poisson solution at 300 K gives about 58 and 90 mV and a fall of the sheet density of 2.6%. The shifts are therefore estimates of size, good to about 20%.

Other effects in the depleted structure

Uniform donors of density N add −eN to ε φ″. With both plates fixed they contribute a parabola whose maximum is eNL²/(8ε). For N = 10¹⁶ cm⁻³ this is 35 mV, and it is the same for both profiles because the donors are fixed. Thermal electrons in equilibrium with the lower plate number less than about 5 × 10⁻⁴ per cm², since the band edge is lowest at that plate and still 1.00 eV above the Fermi level.

Electrons can tunnel in from the upper plate. With a barrier B = 1.35 eV and field F = 2.37 MV/cm, the triangular barrier is B/(eF) = 5.7 nm long and ends before the grade begins. With m the effective mass and x the distance from the plate, the tunnelling exponent is

(2/ħ) ∫ √(2m(B − eFx)) dx = 4√(2m) B^(3/2)/(3ħeF) = 20.2.

With the Fowler–Nordheim prefactor, which is taken over here without derivation, the leakage is about 0.05 A/cm². At an assumed drift speed of 10⁷ cm/s the charge in transit is about 3 × 10⁻⁸ of σ. Image-force lowering and the slower decay of states deep in the gap reduce the exponent to about 17 and raise the current roughly twentyfold, and defect-assisted leakage, which matters in real barriers, is not included. Even a current 10⁵ times the estimate would leave the charge in transit below 1% of σ. Tunnelling across an assumed gap of 3.9 eV has an exponent of about 59 in a two-band estimate and is weaker still.

The peak field is 0.79 of a rough breakdown field of 3.0 MV/cm. The centred grade does not improve this margin, because the peak lies in the upper layer, where the field is unchanged.

Comparison with real devices

In AlGaN/GaN transistors a junction charge of order 10¹³ cm⁻² and a barrier some 20 to 30 nm thick are ordinary, so σ and L₂ are representative. The 100 nm lower layer ending on a plate is not: GaN buffers are commonly of micrometre thickness and have no metal plate beneath them. A width of 6 nm describes a deliberate grade and is wide for a junction meant to be abrupt. A conducting device breaks the assumption of fixed free charge. In this model the response of the electrons moves the potential by about 50 to 60 mV at the lower edge of the grade and 90 to 110 mV at the upper edge, and by less towards the plates. In the depleted structure the displaced centre gives the largest step for the values assumed here: each nanometre of displacement gives a step of 0.23 V. A grade intended to preserve the voltage at which the lower field vanishes should therefore keep the mean position of its bound charge at the old interface, provided that the permittivity is nearly uniform and the graded region is empty of mobile charge.

Numbers as computed

```
Bound sheet charge sigma: 2.00 uC/cm2
  as elementary charges: 1.248e+13 cm^-2
Relative permittivity: 10.0
Grade width w: 6.0 nm
Lower, upper thickness: 100, 25 nm
Upper plate potential, depleted: -7.00 V
Bound density in grade: 2.081e+19 cm^-3
Charge from Gauss's law, graded: 2.0000 uC/cm2
Field jump sigma/eps: 2.259 MV/cm
Field in lower layer: 0.108 MV/cm
Field at grade centre: 1.238 MV/cm
Field in upper layer: 2.367 MV/cm
Potential at z: abrupt, graded
  z = -50.0 nm: -0.5412, -0.5412 V
  z =  -3.0 nm: -1.0499, -1.0499 V
  z =  -1.5 nm: -1.0661, -1.1085 V
  z =   0.0 nm: -1.0824, -1.2518 V
  z =   1.5 nm: -1.4374, -1.4798 V
  z =   3.0 nm: -1.7925, -1.7925 V
  z =  15.0 nm: -4.6329, -4.6329 V
Centre difference: -0.1694 V
Largest outside difference below 1e-6 V: True
Centre displaced by 0.5 nm: step s = 112.9 mV
  shift at z = -3 nm: -87.6 mV
Bowing b = 0.10: step s = 22.6 mV
  shift at z = -3 nm: -17.5 mV
Permittivity contrast 0.04: s = 9.0 mV
  shift at z = -3 nm: -7.1 mV
Donors 1e+16 cm^-3 bend both by 35.3 mV
Effective mass: 0.20 m_e; temperature: 300 K
Barriers, lower and upper plate: 1.00, 1.35 eV
Thermal electrons, upper bound: 4.5e-04 cm^-2
Gate tunnelling length: 5.70 nm
Gate tunnelling exponent: 20.2
Gate leakage estimate: 5.2e-02 A/cm2
Assumed drift speed: 1e+07 cm/s
Leakage charge in transit: 6.5e-08 uC/cm2
Interband exponent, gap 3.9 eV: 58.6
Rough breakdown field: 3.0 MV/cm
Peak field / breakdown field: 0.79
Conducting state, upper plate: 0.0 V; band offset: 0.35 eV
Electron sheet, abrupt: 8.998e+12 cm^-2
Electron sheet, graded: 8.724e+12 cm^-2
Largest filling, abrupt: 0.298 eV
Thermal energy kT: 0.0259 eV
Mobile: shift at z = -3 nm: 53.7 mV
Mobile: shift at z = +3 nm: 105.7 mV
Frozen: outside shift below 1e-6 V: True
```
